**Geometric resistance of a misaligned Kelvin contact**

For transfer length ≪ gaps ≪ arm widths, the program tests R_geom = (π/2) k k′ s² Rs/(Wx Wy), where δy = s[2E(k) − K(k)], δx = s[2E(k′) − K(k′)] and k² + k′² = 1. Rs is the sheet resistance, Wy and Wx are the widths of the current and voltage arms, δx and δy are the contact's distances from their mouths, and K and E are complete elliptic integrals. Assertions compare the elliptic expressions with quadrature of the conformal map, and the resistance with finite-volume solutions of the complete sheet for equal and unequal gaps and for unequal arm widths. Further assertions cover the first-order effect of a small transfer length and the extra length due to film thickness. For equal gaps the limiting coefficient is 1.0942; the full sheet gives 1.0969 at a gap of 0.05 arm widths. In the silicon example the Kelvin resistance is 4.58 Ω, while the true contact term is 0.051 Ω, so the apparent contact resistivity is about 90 times too large. The sizes of the metal resistance, heating, field and carrier density are printed as estimates and are not asserted.

## Numerical verification

```python
"""Extra resistance of a misaligned cross-bridge Kelvin contact.

Result under test, for transfer length << gaps << arm widths:
  R_geom = (pi/2) k k' s^2 Rs/(Wx Wy),
  gap_y = s[2E(k)-K(k)],  gap_x = s[2E(k')-K(k')],  k^2 + k'^2 = 1.
Rs: sheet resistance; Wy: width of current arm; Wx: width of voltage arm;
gap_x, gap_y: distances of the contact edge from the mouths of these arms;
K, E: complete elliptic integrals; lam = sqrt(rho_c/Rs): transfer length.
Independent side: finite-volume solution of the whole two-arm sheet.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import ellipe, ellipk, gamma


def g(m):
    return 2 * ellipe(m) - ellipk(m)


def effective_area(gap_x, gap_y):
    """R_geom * Wx * Wy / Rs from the derived formula."""
    m = brentq(lambda u: gap_x * g(u) - gap_y * g(1 - u), 0.1, 0.9)
    s = (gap_x + gap_y) / (g(m) + g(1 - m))
    return np.pi / 2 * np.sqrt(m * (1 - m)) * s**2


def graded(breaks, n, power=2.5):
    """Grid with points crowded towards every break point."""
    b = np.unique(np.array(breaks, dtype=float))
    t = np.linspace(0, 1, n + 1)
    shape = t**power / (t**power + (1 - t)**power)
    parts = [lo + (hi - lo) * shape[:-1] for lo, hi in zip(b[:-1], b[1:])]
    return np.concatenate(parts + [b[-1:]])


def solve_sheet(x, y, active, leak, fixed, source):
    """Node potentials for unit sheet resistance; leak is 1/lam^2 per cell."""
    hx, hy = np.diff(x), np.diff(y)
    nx, ny = len(x), len(y)
    gx = np.zeros((nx - 1, ny))
    gy = np.zeros((nx, ny - 1))
    a = active * hy[None, :] / 2
    gx[:, :-1] += a
    gx[:, 1:] += a
    gx /= hx[:, None]
    a = active * hx[:, None] / 2
    gy[:-1, :] += a
    gy[1:, :] += a
    gy /= hy[None, :]
    diag = np.zeros((nx, ny))
    touched = np.zeros((nx, ny), dtype=bool)
    quarter = leak * hx[:, None] * hy[None, :] / 4
    for si in (slice(None, -1), slice(1, None)):
        for sj in (slice(None, -1), slice(1, None)):
            diag[si, sj] += quarter
            touched[si, sj] |= active
    diag[:-1, :] += gx
    diag[1:, :] += gx
    diag[:, :-1] += gy
    diag[:, 1:] += gy
    free = touched & ~fixed
    number = -np.ones((nx, ny), dtype=int)
    number[free] = np.arange(free.sum())
    rows, cols, vals = [number[free]], [number[free]], [diag[free]]
    for one, two, cond in ((number[:-1, :], number[1:, :], gx),
                           (number[:, :-1], number[:, 1:], gy)):
        ok = (one >= 0) & (two >= 0) & (cond > 0)
        rows += [one[ok], two[ok]]
        cols += [two[ok], one[ok]]
        vals += [-cond[ok], -cond[ok]]
    size = int(free.sum())
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(size, size)).tocsc()
    potential = np.zeros((nx, ny))
    potential[free] = spsolve(matrix, source[free],
                              permc_spec="MMD_AT_PLUS_A")
    return potential


def edge_weights(lengths):
    w = np.zeros(len(lengths) + 1)
    w[:-1] += lengths / 2
    w[1:] += lengths / 2
    return w / lengths.sum()


def kelvin_once(n, left, top, right, bottom, wx, wy, lam, arm):
    x = graded([-arm * wy, 0, left, wx - right, wx], n)
    y = graded([-wy, -wy + bottom, -top, 0, arm * wx], n)
    xc = ((x[1:] + x[:-1]) / 2)[:, None]
    yc = ((y[1:] + y[:-1]) / 2)[None, :]
    active = (yc < 0) | (xc > 0)
    contact = ((xc > left) & (xc < wx - right)
               & (yc > -wy + bottom) & (yc < -top))
    fixed = np.zeros((len(x), len(y)), dtype=bool)
    leak = np.zeros(active.shape)
    if lam == 0:
        for si in (slice(None, -1), slice(1, None)):
            for sj in (slice(None, -1), slice(1, None)):
                fixed[si, sj] |= contact
    else:
        leak[contact] = 1 / lam**2
    source = np.zeros(fixed.shape)
    source[0, :] = edge_weights(np.diff(y) * active[0, :])
    v = solve_sheet(x, y, active, leak, fixed, source)
    return float(v[:, -1] @ edge_weights(np.diff(x) * active[:, -1]))


def kelvin(left, top, right, bottom, wx=1.0, wy=1.0, lam=0.0, arm=1.5):
    """Kelvin resistance / Rs, extrapolated from two grids."""
    args = (left, top, right, bottom, wx, wy, lam, arm)
    coarse, fine = kelvin_once(24, *args), kelvin_once(48, *args)
    return (4 * fine - coarse) / 3


# Elliptic integrals against direct quadrature of the conformal map
for m in (0.3, 0.5, 0.7):
    p, q = np.sqrt(m), np.sqrt(1 - m)

    def integrand(phi):
        w = p * np.cos(phi) + 1j * q * np.sin(phi)
        dw = -p * np.sin(phi) + 1j * q * np.cos(phi)
        return -np.sqrt(w**2 - p**2) * np.sqrt(w**2 + q**2) / w**2 * dw

    re = quad(lambda f: integrand(f).real, 0, np.pi / 2)[0]
    im = quad(lambda f: integrand(f).imag, 0, np.pi / 2)[0]
    assert abs(re - g(1 - m)) < 1e-6 and abs(im + g(m)) < 1e-6

c = gamma(0.25)**4 / (16 * np.pi**2)
assert abs(effective_area(1, 1) - c) < 1e-10
print(f"equal-gap coefficient c = {c:.6f}")
print(f"ratio of the common estimate 4/3 to c = {4 / 3 / c:.4f}")
print(f"coefficient R WxWy/(Rs gap_y^2) at gap_x=0: "
      f"{effective_area(0, 1):.4f}")

# Full structure, equal gaps; finite-width error is second order in gap/W
for d in (0.2, 0.1, 0.05):
    value = kelvin(d, d, d, d) / d**2
    print(f"full sheet, gap/W={d:.2f}: coefficient {value:.4f}")
    assert abs(value / c - 1) < 3 * d**2 + 0.001
    if d == 0.1:
        base = value

# Unequal gaps, different far-side gaps, unequal arm widths
for case in ((0.08, 0.03, 0.04, 0.07, 1.0, 1.0),
             (0.00, 0.06, 0.05, 0.03, 1.0, 1.0),
             (0.05, 0.05, 0.05, 0.05, 1.0, 1.5)):
    numeric = kelvin(*case) * case[4] * case[5]
    formula = effective_area(case[0], case[1])
    print(f"gaps x,y={case[0]:.2f},{case[1]:.2f}; Wx,Wy={case[4]},{case[5]}:"
          f" sheet/formula={numeric / formula:.4f}")
    assert abs(numeric / formula - 1) < 0.03

closed = kelvin(0.05, 0.05, 0.05, 0.05, arm=0.0) / 0.05**2
print(f"arms cut off at their mouths, gap/W=0.05: coefficient {closed:.4f}")

# Finite contact resistivity at gap/W = 0.1
d = 0.1
for ratio in (0.05, 0.5, 2.0):
    lam = ratio * d
    total = kelvin(d, d, d, d, lam=lam) / d**2
    excess = total - ratio**2 / (1 - 2 * d)**2
    print(f"lam/gap={ratio}: R_k coefficient {total:.4f}, "
          f"after removing rho_c/A {excess:.4f}")
    if ratio == 0.05:
        slope = (total - base) / (2 * c * ratio)
        print(f"  rise / first-order rise 2c lam/gap = {slope:.4f}")
        assert abs(slope - 1) < 0.2


# Film of unit thickness with a perfect contact on half of its top face
def film_extra(n):
    x, y = graded([-4, 0, 4], n), graded([-1, 0], n)
    active = np.ones((len(x) - 1, len(y) - 1), dtype=bool)
    fixed = np.zeros((len(x), len(y)), dtype=bool)
    fixed[x >= 0, -1] = True
    source = np.zeros(fixed.shape)
    source[0] = edge_weights(np.diff(y))
    v = solve_sheet(x, y, active, np.zeros(active.shape), fixed, source)
    return float(v[0] @ edge_weights(np.diff(y))) - 4


film = 2 * np.log(2) / np.pi
film_numeric = film_extra(96)
print(f"film extra length / thickness: formula {film:.4f}, "
      f"numerical {film_numeric:.4f}")
assert abs(film_numeric - film) < 0.005

# Worked example: rough values, silicided contact to n+ silicon
rs, rho_c, width, nominal = 100.0, 1e-9, 2000.0, 300.0
shift_right, shift_down = 100.0, 50.0
gx_nm, gy_nm = nominal + shift_right, nominal + shift_down
far_x, far_y = nominal - shift_right, nominal - shift_down
side = width - 2 * nominal
area_cm2 = (side * 1e-7)**2
lam_nm = np.sqrt(rho_c / rs) * 1e7


def r_geom(a, b):
    return rs * effective_area(a, b) / width**2


r0, r1 = r_geom(nominal, nominal), r_geom(gx_nm, gy_nm)
units = [v / width for v in (gx_nm, gy_nm, far_x, far_y)]
sheet0 = rs * kelvin(*units)
sheet1 = rs * kelvin(*units, lam=lam_nm / width)
print(f"Rs = {rs:.0f} ohm/sq, rho_c = {rho_c:.1e} ohm cm2")
print(f"arm widths {width:.0f} nm, contact side {side:.0f} nm")
print(f"nominal gap {nominal:.0f} nm; shifts {shift_right:.0f} nm right, "
      f"{shift_down:.0f} nm down")
print(f"gap_x = {gx_nm:.0f} nm, gap_y = {gy_nm:.0f} nm")
print(f"far-side gaps: right {far_x:.0f} nm, bottom {far_y:.0f} nm")
print(f"transfer length = {lam_nm:.1f} nm")
print(f"true rho_c/A = {rho_c / area_cm2:.4f} ohm")
print(f"R_geom aligned (formula) = {r0:.3f} ohm")
print(f"R_geom misaligned (formula) = {r1:.3f} ohm")
print(f"full sheet, rho_c=0: {sheet0:.3f} ohm")
print(f"full sheet, actual rho_c: {sheet1:.3f} ohm")
print(f"formula with gaps + transfer length: "
      f"{r_geom(gx_nm + lam_nm, gy_nm + lam_nm):.3f} ohm")
print(f"apparent rho_c = R_k A = {sheet1 * area_cm2:.3e} ohm cm2")
print(f"apparent / true rho_c = {sheet1 * area_cm2 / rho_c:.1f}")
print(f"R_geom change for 5 nm on both gaps = "
      f"{r_geom(gx_nm + 5, gy_nm + 5) - r1:.4f} ohm")
assert abs(sheet0 / r1 - 1) < 0.15

# Sizes of neglected effects for the same numbers
thick, mobility, metal_rs, current, heat_k = 50.0, 70.0, 0.05, 1e-4, 100.0
extra = film * thick
field = rs * current / (width * 1e-7)
density = 1 / (const.e * mobility * rs * thick * 1e-7)
power = current**2 * rs
vt = const.k * 300 / const.e
print(f"film {thick:.0f} nm, perfect contact: added gap {extra:.1f} nm, resistance change "
      f"{r_geom(gx_nm + extra, gy_nm + extra) - r1:.3f} ohm")
print(f"one square of metal = {metal_rs:.2f} ohm")
print(f"test current {current * 1e6:.0f} uA: sheet field {field:.1f} V/cm")
print(f"contact voltage at a straight edge = {field * lam_nm * 1e-7 * 1e3:.3f} mV; "
      f"kT/q at 300 K = {vt * 1e3:.2f} mV")
print(f"power per square = {power * 1e6:.2f} uW; heating scale P/(kW) = "
      f"{power / (heat_k * width * 1e-9) * 1e3:.1f} mK")
print(f"  (bulk silicon below, thermal conductivity k = {heat_k:.0f} W/(m K))")
print(f"carrier density at {mobility:.0f} cm2/Vs = {density:.2e} cm^-3")
print("checks complete")
```

It prints:

```
equal-gap coefficient c = 1.094220
ratio of the common estimate 4/3 to c = 1.2185
coefficient R WxWy/(Rs gap_y^2) at gap_x=0: 0.3250
full sheet, gap/W=0.20: coefficient 1.1407
full sheet, gap/W=0.10: coefficient 1.1053
full sheet, gap/W=0.05: coefficient 1.0969
gaps x,y=0.08,0.03; Wx,Wy=1.0,1.0: sheet/formula=1.0032
gaps x,y=0.00,0.06; Wx,Wy=1.0,1.0: sheet/formula=1.0017
gaps x,y=0.05,0.05; Wx,Wy=1.0,1.5: sheet/formula=1.0018
arms cut off at their mouths, gap/W=0.05: coefficient 1.1334
lam/gap=0.05: R_k coefficient 1.2162, after removing rho_c/A 1.2123
  rise / first-order rise 2c lam/gap = 1.0137
lam/gap=0.5: R_k coefficient 2.4329, after removing rho_c/A 2.0422
lam/gap=2.0: R_k coefficient 9.8481, after removing rho_c/A 3.5981
film extra length / thickness: formula 0.4413, numerical 0.4407
Rs = 100 ohm/sq, rho_c = 1.0e-09 ohm cm2
arm widths 2000 nm, contact side 1400 nm
nominal gap 300 nm; shifts 100 nm right, 50 nm down
gap_x = 400 nm, gap_y = 350 nm
far-side gaps: right 200 nm, bottom 250 nm
transfer length = 31.6 nm
true rho_c/A = 0.0510 ohm
R_geom aligned (formula) = 2.462 ohm
R_geom misaligned (formula) = 3.850 ohm
full sheet, rho_c=0: 3.902 ohm
full sheet, actual rho_c: 4.578 ohm
formula with gaps + transfer length: 4.527 ohm
apparent rho_c = R_k A = 8.972e-08 ohm cm2
apparent / true rho_c = 89.7
R_geom change for 5 nm on both gaps = 0.1033 ohm
film 50 nm, perfect contact: added gap 22.1 nm, resistance change 0.466 ohm
one square of metal = 0.05 ohm
test current 100 uA: sheet field 50.0 V/cm
contact voltage at a straight edge = 0.158 mV; kT/q at 300 K = 25.85 mV
power per square = 1.00 uW; heating scale P/(kW) = 5.0 mK
  (bulk silicon below, thermal conductivity k = 100 W/(m K))
carrier density at 70 cm2/Vs = 1.78e+20 cm^-3
checks complete
```
